# Notes on the oxide-limited derating of an unshielded MOS structure

**The passage under comment.** *Continuity of normal displacement gives $E_{ox}=(\varepsilon_s/\varepsilon_{ox})E_s$. A dielectric limit $E_{ox,max}$ therefore caps the semiconductor field at $E_{cap}=\varepsilon_{ox}E_{ox,max}/\varepsilon_s$. If this cap lies below the avalanche field $E_c$, the drift-layer limit becomes*

$$R_{on,sp}=\frac{4V_B^2}{\varepsilon_s\,\mu\,E_{cap}^3},$$

*which is worse than the ideal limit by the factor $(E_c/E_{cap})^3$.*

The notes below supply the premises, the missing steps and the condition under which the cap matters.

## Note 1, on "unshielded MOS structure": the premises

The structure is a gate, an oxide of thickness $t_{ox}$, an n-type drift layer and a heavily doped n-type substrate, stacked in that order. "Unshielded" means that no p-type region lies between the oxide and the drift layer. The premises are these.

1. All quantities vary along one axis $x$, which starts at the oxide–semiconductor interface and points into the drift layer.
2. The oxide holds no space charge, and in the blocking state the interface carries no charge sheet. Note 10 lifts the second half of this premise.
3. The drift layer has uniform donor density $N$, fully ionised. In blocking it is depleted of carriers up to a sharp edge.
4. The substrate takes up no voltage and adds no resistance.
5. The electron mobility $\mu$ does not depend on $N$ or on the field.
6. The semiconductor breaks down when its largest field reaches $E_c$, a constant. The oxide reaches its permitted limit when its field equals $E_{ox,max}$, also a constant.

The permittivities $\varepsilon_s$ and $\varepsilon_{ox}$ are absolute, that is, relative permittivity times $\varepsilon_0$. The drain is positive with respect to the gate, so the field points from the donors towards the gate, along $-x$. The letters $E_s$, $E_{ox}$ and $E(x)$ denote magnitudes of this field: just inside the semiconductor, in the oxide, and at depth $x$.

The voltage $V_B$ is the drop across the semiconductor when the first of the two limits is reached. The specific on-resistance $R_{on,sp}$ is the drift-layer resistance times its area.

## Note 2, on "continuity of normal displacement": the pillbox

Take a flat box of face area $A$ that encloses a piece of the interface, and let its height shrink to zero. Gauss's law equates the outward flux of displacement to the enclosed free charge. The $x$ components of the displacement are $-\varepsilon_sE_s$ on the semiconductor side and $-\varepsilon_{ox}E_{ox}$ on the oxide side. The outward normals are $+x$ and $-x$, so for a charge sheet $\sigma$ per area

$$-\varepsilon_sE_sA+\varepsilon_{ox}E_{ox}A=\sigma A .$$

With $\sigma=0$ from premise 2,

$$\varepsilon_{ox}E_{ox}=\varepsilon_sE_s,\qquad E_{ox}=\frac{\varepsilon_s}{\varepsilon_{ox}}E_s .$$

Since the oxide holds no space charge, its field is uniform, and this value holds through its whole thickness. If $\varepsilon_s>\varepsilon_{ox}$, the oxide field is larger than the semiconductor field beside it.

## Note 3, on "the semiconductor field": why the interface value is the peak

The cap applies to the field at the interface, whereas avalanche is governed by the largest field in the layer. The two must be shown to be the same.

In the depleted layer Gauss's law reads $d(-\varepsilon_sE)/dx=qN$, because the $x$ component of the field is $-E$. Hence

$$\frac{dE}{dx}=-\frac{qN}{\varepsilon_s},\qquad E(x)=E_s-\frac{qN}{\varepsilon_s}x .$$

The field falls steadily with depth, so its largest value is $E_s$, at the interface. The field that the oxide limits is therefore the field that drives avalanche.

The depletion edge is where $E$ vanishes:

$$W=\frac{\varepsilon_sE_s}{qN}.$$

The potential rises towards the drain at the rate $E(x)$, so the drop across the semiconductor is the area under a triangle:

$$V=\int_0^W E(x)\,dx=\frac{E_sW}{2}=\frac{\varepsilon_sE_s^2}{2qN}.$$

## Note 4, on "caps": which limit comes first

Solving the last equation for the field gives $E_s=\sqrt{2qNV/\varepsilon_s}$. As $V$ is raised from zero, $E_s$ grows steadily, and $E_{ox}$ grows in proportion to it. The oxide limit is reached at $E_s=E_{cap}$ and the avalanche limit at $E_s=E_c$. The smaller of the two values is met first. The peak field at $V_B$ is therefore

$$E_p=\min\!\left(E_c,\ \frac{\varepsilon_{ox}E_{ox,max}}{\varepsilon_s}\right).$$

Multiplying both entries by $\varepsilon_s$ turns this into a comparison of displacements. The oxide limits the device if

$$\varepsilon_{ox}E_{ox,max}<\varepsilon_sE_c ,$$

and avalanche limits it if the inequality is reversed. Neither side contains the doping, the layer thickness or the voltage. Within the premises, a given pair of materials thus stays on one side of this condition for every blocking voltage.

## Note 5, on "the drift-layer limit": where the 4 comes from

Fix the blocking voltage $V_B$ and the permitted peak field $E_p$. The two results of Note 3 then determine the layer:

$$W=\frac{2V_B}{E_p},\qquad N=\frac{\varepsilon_sE_p^2}{2qV_B}.$$

The layer is made as thick as the depletion width at $V_B$. Any further thickness would add resistance without supporting voltage.

In the on-state the current is taken to flow uniformly along $x$ through the undepleted layer. Full ionisation gives an electron density $N$ and a conductivity $q\mu N$. Therefore

$$R_{on,sp}=\frac{W}{q\mu N}=\frac{2V_B}{E_p}\cdot\frac{2V_B}{\varepsilon_s\mu E_p^2}=\frac{4V_B^2}{\varepsilon_s\,\mu\,E_p^3}.$$

One factor 2 comes from the thickness and the other from the doping. Both trace back to the area of the triangle.

## Note 6, on "worse than the ideal": the comparison and its floor

The ideal layer has the same $V_B$, $\varepsilon_s$ and $\mu$, but its peak field is allowed to reach $E_c$. Dividing the two resistances leaves

$$\frac{R_{on,sp}}{R_{ideal}}=\left(\frac{E_c}{E_p}\right)^3=\left[\max\!\left(1,\ \frac{\varepsilon_sE_c}{\varepsilon_{ox}E_{ox,max}}\right)\right]^3 .$$

The maximum is the part most easily lost. If $E_{cap}>E_c$ and one still inserts $E_{cap}$, the ratio comes out below 1, as though the oxide had improved the drift layer. Such a layer would have to sustain a peak field above $E_c$, which premise 6 forbids. The correct ratio is then 1.

The cube can be split into its causes. Compared with the ideal layer, the derated one is thicker by $E_c/E_p$ and more lightly doped by $(E_p/E_c)^2$. Resistance goes as thickness over doping, which gives one power plus two.

## Note 7, on the same words: what if the doping is kept?

The cube belongs to a layer redesigned for the same voltage. Suppose instead that $N$ stays fixed and the thickness is trimmed to the depletion width at the new limit. Then

$$V_B=\frac{\varepsilon_sE_p^2}{2qN},\qquad R_{on,sp}=\frac{\varepsilon_sE_p}{q^2\mu N^2}.$$

Lowering the peak field from $E_c$ to $E_p$ now reduces the voltage by $(E_p/E_c)^2$ and the resistance by $E_p/E_c$. The resistance has fallen, yet the device is the poorer one for its voltage, as the quotient shows:

$$\frac{V_B^2}{R_{on,sp}}=\frac{\varepsilon_s\,\mu\,E_p^3}{4}.$$

The doping has dropped out. Four powers from the squared voltage less one from the resistance again leave three. The quotient thus falls by the same cube whether voltage or doping is held fixed.

## Note 8, on the exponent: does it need a triangular field?

It does not. Replace the uniform doping of premise 3 by any positive profile $N(x)$ in a layer depleted throughout at $V_B$, with a field that does not change sign. Introduce the scaled depth $s$, field $f$ and doping $\nu$ by

$$x=\frac{V_B}{E_p}s,\qquad E=E_pf(s),\qquad N=\frac{\varepsilon_sE_p^2}{qV_B}\,\nu(s).$$

Gauss's law becomes $df/ds=-\nu$ with $f(0)=1$, and the voltage condition becomes $\int f\,ds=1$. Neither equation contains a material constant. The resistance is

$$R_{on,sp}=\int\frac{dx}{q\mu N}=\frac{V_B^2}{\varepsilon_s\,\mu\,E_p^3}\int\frac{ds}{\nu(s)} .$$

The last integral is a pure number fixed by the shape of the profile. For equal shapes it cancels from the ratio, and the cube remains.

The triangle has $\nu=1/2$ and $0<s<2$, so the integral is 4. A uniformly doped layer may also be cut shorter, to a scaled thickness $w<2$, so that the field is still finite at the substrate. The field is then $f=1-\nu s$, and the voltage condition gives

$$w-\frac{\nu w^2}{2}=1,\qquad \nu=\frac{2(w-1)}{w^2},\qquad \int_0^w\frac{ds}{\nu}=\frac{w^3}{2(w-1)} .$$

The derivative of the last expression is $w^2(2w-3)/[2(w-1)^2]$. It is negative for $1<w<3/2$ and positive beyond, so the minimum lies at $w=3/2$, where the integral equals $27/8$. Shortening the layer changes the prefactor from 4 to $27/8$ and leaves the derating factor as it was.

## Note 9, on a missing symbol: where is the oxide thickness?

The cap $E_{cap}$ does not contain $t_{ox}$, because the boundary condition of Note 2 relates fields and not voltages. The thickness enters when one asks which drain-to-gate voltage produces a given field. With the flat-band voltage set to zero, the drops across semiconductor and oxide add:

$$V_{DG}=\frac{\varepsilon_sE_s^2}{2qN}+\frac{\varepsilon_s}{\varepsilon_{ox}}E_s\,t_{ox}.$$

The right side grows with both $E_s$ and $t_{ox}$. At fixed $V_{DG}$ and $N$, a thicker oxide therefore means a smaller $E_s$. It postpones the limit by taking up some of the voltage itself. It does not change the value of $E_s$ at which the limit is reached, and so it leaves the formula for $R_{on,sp}$ in terms of the semiconductor drop $V_B$ untouched.

## Note 10, on "continuity": what a charge sheet does

Let the interface now carry a sheet $\sigma\ge0$, for instance holes collected there or fixed positive charge. The pillbox equation of Note 2 gives

$$\varepsilon_{ox}E_{ox}=\varepsilon_sE_s+\sigma,\qquad E_{cap}=\frac{\varepsilon_{ox}E_{ox,max}-\sigma}{\varepsilon_s}.$$

Positive charge sends additional field lines through the oxide to the gate and lowers the cap. Inside the semiconductor the equations of Note 3 are unchanged, since they start from $E_s$. A structure limited by avalanche at $\sigma=0$ remains so as long as

$$\sigma<\sigma_*=\varepsilon_{ox}E_{ox,max}-\varepsilon_sE_c .$$

The sheet $\sigma_*$ measures the reserve of the oxide in units of charge.

## Note 11, a worked case: SiO₂ on silicon

For silicon the relative permittivity is 11.7 (compiled value at 300 K, listed by Ioffe Institute). The remaining parameters are assumed and define a model: relative oxide permittivity 3.9, oxide limit $E_{ox,max}=$ 4 × 10⁶ V/cm, avalanche field $E_c=$ 3 × 10⁵ V/cm, electron mobility 1000 cm²/(V s) and oxide thickness 50 nm. The layer is to block $V_B=$ 600 V.

**The cap.** From Note 2,

$E_{cap}=\varepsilon_{ox}E_{ox,max}/\varepsilon_s=$ 1.33 × 10⁶ V/cm.

This is larger than $E_c$, so $E_p=E_c$ and avalanche comes first. At that point the oxide field is 9.00 × 10⁵ V/cm, below its limit. By Note 4 the order of the two limits does not depend on $V_B$. In this model the oxide limit is never reached, whatever the blocking voltage.

**The layer.** Note 5 gives

| Quantity | Value |
|---|---|
| thickness $W=2V_B/E_p$ | 40.0 µm |
| doping $N=\varepsilon_sE_p^2/(2qV_B)$ | 4.85 × 10¹⁴ cm⁻³ |
| $R_{on,sp}=4V_B^2/(\varepsilon_s\mu E_p^3)$ | 0.0515 Ω cm² |

**The derating.** The factor $(E_c/E_p)^3$ equals 1. Inserting $E_{cap}$ without the comparison of Note 4 would have given 0.0114, a resistance below the ideal one and hence a false gain. To bring the oxide to its limit in this layer, the interface field would have to be $E_{cap}$. The depletion width $\varepsilon_sE_{cap}/(qN)$ would then exceed $W$, so the layer would be depleted throughout, with the field still finite at the substrate. The semiconductor drop would have to be $\int_0^W(E_{cap}-qNx/\varepsilon_s)\,dx=E_{cap}W-qNW^2/(2\varepsilon_s)=$ 4730 V, which is beyond the avalanche voltage of 600 V.

**The voltage in the oxide.** At avalanche the oxide takes up $E_{ox}t_{ox}=$ 4.50 V, so the drain-to-gate voltage of Note 9 is 604 V.

**The reserve.** The positive interface charge that would make both limits coincide is, from Note 10, $\sigma_*/q=$ 6.68 × 10¹² elementary charges per cm². Below this density the model structure remains limited by avalanche, and its drift layer keeps the ideal resistance.